# The linear phonon cusp at Γ in undoped graphene: test program

```python
"""
Static Kohn anomaly of the optical phonons of undoped graphene at Gamma.
Result under test:  omega_LO(q) = omega_0 + s*q,  omega_TO(q) = omega_0 + O(q^2),
    s = A_c F^2 / (4 M omega_0 hbar v),   F = 3 D / 2,   hbar v = 3 t a / 2
a: bond length, t: hopping, D = -dt/d(bond length), M: atomic mass,
A_c: cell area, v: Dirac velocity, w = u_B - u_A: relative displacement.
LO has w parallel to q, TO has w perpendicular to q.
Lattice sums use units a = t = D = 1; the Dirac quadrature uses hbar v = q = 1.
"""
import numpy as np
import scipy.constants as sc
from scipy.optimize import root
from scipy.special import expit

# ---------- round parameters in the rough regime of graphene ----------
bond_nm, hop_eV, D_eV_nm = 0.142, 2.7, 45.0
mass_u, omega_eV, q_example = 12.0, 0.20, 1.0
temperature_K, density_cm2 = 300.0, 1.0e12

hbar2_over_M = sc.hbar**2 / (mass_u * sc.atomic_mass) / sc.e * 1e18  # eV nm^2
hv = 1.5 * hop_eV * bond_nm                                        # eV nm
F = 1.5 * D_eV_nm                                                  # eV/nm
cell_area = 1.5 * np.sqrt(3) * bond_nm**2                          # nm^2
slope = cell_area * F**2 * hbar2_over_M / (4 * omega_eV * hv)      # eV nm
meV_to_cm = 1e-3 * sc.e / (sc.h * sc.c * 100)

# ---------- lattice geometry, bond length = 1 ----------
r3 = np.sqrt(3)
bonds = np.array([[1, 0], [-0.5, -r3 / 2], [-0.5, r3 / 2]])
b1 = 2 * np.pi / 3 * np.array([1, r3])
b2 = 2 * np.pi / 3 * np.array([1, -r3])

# ---------- test: velocity and shift of the Dirac points ----------
K_point = (b1 - b2) / 3
for angle in np.linspace(0, 2 * np.pi, 7)[:-1] + 0.1:
    dk = 1e-4 * np.array([np.cos(angle), np.sin(angle)])
    energy = abs(np.exp(1j * bonds @ (K_point + dk)).sum())
    assert abs(energy / 1e-4 - 1.5) < 1e-3

decay = D_eV_nm * bond_nm / hop_eV      # D a / t
shift_ratios = []
for angle in (0.0, 0.4, 1.3, 2.2):
    w = 1e-4 * np.array([np.cos(angle), np.sin(angle)])
    lengths = np.linalg.norm(bonds + w, axis=1)
    hops = np.exp(-decay * (lengths - 1))
    shifts = []
    for start in (K_point, -K_point):
        def off_diagonal(dk_scaled):
            z = (hops * np.exp(1j * bonds @ (start + 1e-3 * dk_scaled))).sum()
            return [1e3 * z.real, 1e3 * z.imag]
        solution = root(off_diagonal, [0.0, 0.0], tol=1e-12)
        assert np.linalg.norm(solution.fun) < 1e-8
        shifts.append(1e-3 * solution.x)
    size = np.linalg.norm(shifts[0])
    shift_ratios.append(size / (decay * 1e-4))
    assert abs(shift_ratios[-1] - 1) < 3e-3
    assert abs(shifts[0] @ w) < 3e-3 * size * 1e-4
    assert np.linalg.norm(shifts[0] + shifts[1]) < 3e-3 * size

# ---------- Dirac response by quadrature with explicit spinors ----------
edges = [0, 0.25, 0.5, 0.75, 1, 1.5, 2, 3] + [2.0**n for n in range(2, 13)]
x_gl, w_gl = np.polynomial.legendre.leggauss(32)
radius = np.concatenate([(hi + lo) / 2 + (hi - lo) / 2 * x_gl
                         for lo, hi in zip(edges[:-1], edges[1:])])
weight_r = np.concatenate([(hi - lo) / 2 * w_gl
                           for lo, hi in zip(edges[:-1], edges[1:])])
n_angle = 720
theta = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
k_complex = radius[:, None] * np.exp(1j * theta)[None, :]
measure = (radius * weight_r)[:, None] * (2 * np.pi / n_angle) / (4 * np.pi**2)


def matrix_element_squared(phase1, phase2, s1, s2, component):
    """|<s2,k2|sigma|s1,k1>|^2 with spinors (1, s*phase)/sqrt(2)."""
    if component == "x":
        amplitude = (s1 * phase1 + s2 * np.conj(phase2)) / 2
    else:
        amplitude = (-1j * s1 * phase1 + 1j * s2 * np.conj(phase2)) / 2
    return abs(amplitude)**2


def dirac_response(component, imag_freq=0.0, kT=0.0, mu=0.0):
    """chi(q=1) - chi(0) per spin and valley, q along x."""
    k1, k2 = k_complex - 0.5, k_complex + 0.5
    e1, e2 = abs(k1), abs(k2)
    p1, p2 = k1 / e1, k2 / e2
    total = np.zeros(e1.shape)
    for s1 in (-1, 1):
        for s2 in (-1, 1):
            if kT == 0.0:
                if s1 == s2:
                    continue
                kernel = (e1 + e2) / ((e1 + e2)**2 + imag_freq**2)
            else:
                E1, E2 = s1 * e1, s2 * e2
                f1, f2 = expit((mu - E1) / kT), expit((mu - E2) / kT)
                gap = E2 - E1
                close = abs(gap) < 1e-7
                kernel = np.where(close, f1 * (1 - f1) / kT,
                                  (f1 - f2) / np.where(close, 1.0, gap))
            total -= matrix_element_squared(p1, p2, s1, s2, component) * kernel
    p0 = k_complex / abs(k_complex)
    reference = -2 * matrix_element_squared(p0, p0, -1, 1, component) / (
        2 * abs(k_complex))
    return float(np.sum((total - reference) * measure))


chi_trans = dirac_response("y")
chi_long = dirac_response("x")
assert abs(16 * chi_trans - 1) < 0.01
assert abs(16 * chi_long) < 0.01
for wi in (0.7, 1.5):
    root_q = np.sqrt(1 + wi**2)
    assert abs(16 * dirac_response("y", wi) - root_q) < 0.015
    assert abs(16 * dirac_response("x", wi) - wi**2 / root_q) < 0.015

# heat makes the response quadratic in q (then proportional to 1/kT at q = 1)
hot_ratio = dirac_response("y", kT=2.0) / dirac_response("y", kT=4.0)
assert abs(hot_ratio - 2) < 0.1
# doping with 2 k_F > q removes the response
doped_fraction = 16 * dirac_response("y", kT=0.1, mu=1.0)
assert abs(doped_fraction) < 0.03


# ---------- whole-zone response of the lattice ----------
def bond_phases(k1, k2):
    x, y = 2j * np.pi * k1[:, None], 2j * np.pi * k2[None, :]
    return (np.exp(x / 3) * np.exp(y / 3),
            np.exp(-2 * x / 3) * np.exp(y / 3),
            np.exp(x / 3) * np.exp(-2 * y / 3))


def lattice_response(mesh, steps, direction):
    """Second derivative of the energy per cell for w parallel, perpendicular to q.

    The hopping is taken as linear in w; its second-order change is left out.
    """
    d1, d2 = direction
    axis = d1 * b1 + d2 * b2
    q_length = steps * np.linalg.norm(axis) / mesh
    unit = axis / np.linalg.norm(axis)
    k = (np.arange(mesh) + 0.5) / mesh
    P = bond_phases(k, k)
    Q = bond_phases(k + steps * d1 / mesh, k + steps * d2 / mesh)
    h1, h2 = -(P[0] + P[1] + P[2]), -(Q[0] + Q[1] + Q[2])
    e1, e2 = abs(h1), abs(h2)
    p1, p2 = h1 / e1, h2 / e2
    mean_phase = [(P[j] + Q[j]) / 2 for j in range(3)]
    result = []
    for polarization in (unit, np.array([-unit[1], unit[0]])):
        c = bonds @ polarization
        m = c[0] * mean_phase[0] + c[1] * mean_phase[1] + c[2] * mean_phase[2]
        amplitude = (np.conj(m) * p1 - m * np.conj(p2)) / 2
        result.append(-4 * np.mean(abs(amplitude)**2 / (e1 + e2)))
    return q_length, np.array(result)


# ---------- test: response formula against diagonalized frozen phonons ----------
def frozen_energy(amplitude, polarization, n_cells=8, n_k1=3, mesh=24):
    c = bonds @ polarization
    total = 0.0
    for i in range(n_k1):
        for j in range(mesh):
            phases = bond_phases(np.array([(i + 0.5) / mesh]),
                                 np.array([(j + 0.5) / mesh]))
            H = np.zeros((2 * n_cells, 2 * n_cells), complex)
            for cell in range(n_cells):
                for b in range(3):
                    cell_B = (cell - 1) % n_cells if b == 1 else cell
                    site_A = np.cos(2 * np.pi * cell / n_cells)
                    site_B = np.cos(2 * np.pi * (cell_B + 1 / 3) / n_cells)
                    value = -1 + c[b] * amplitude * (site_A + site_B) / 2
                    H[cell, n_cells + cell_B] += value * phases[b][0, 0]
            H = H + H.conj().T
            total += 2 * np.linalg.eigvalsh(H)[:n_cells].sum()
    return total / (n_k1 * mesh * n_cells)


unit_b1 = b1 / np.linalg.norm(b1)
small_mesh_response = lattice_response(24, 3, (1, 0))[1]
frozen_ratios = []
for number, pol in enumerate((unit_b1, np.array([-unit_b1[1], unit_b1[0]]))):
    W = 0.002
    change = frozen_energy(W, pol) - frozen_energy(0.0, pol)
    frozen_ratios.append(4 * change / W**2 / small_mesh_response[number])
    assert abs(frozen_ratios[-1] - 1) < 2e-3


# ---------- test: slopes of both branches from the lattice ----------
def optical_energy(stiffness_change):
    """Optical energy in eV of two atoms joined by the changed stiffness."""
    stiffness = omega_eV**2 / (2 * hbar2_over_M) + stiffness_change
    dynamical = hbar2_over_M * stiffness * np.array([[1, -1], [-1, 1]])
    return np.sqrt(np.linalg.eigvalsh(dynamical)[-1])


def fitted_branches(mesh, step_list, direction):
    # the error of the q = 0 sum is linear in the mesh spacing and is removed
    at_zero = (2 * lattice_response(900, 0, direction)[1]
               - lattice_response(450, 0, direction)[1])
    q_values, energies = [], []
    for steps in step_list:
        q_length, response = lattice_response(mesh, steps, direction)
        changes = (response - at_zero) * D_eV_nm**2 / hop_eV
        q_values.append(q_length / bond_nm)
        energies.append([optical_energy(change) for change in changes])
    energies = np.array(energies)
    return [np.polyfit(q_values, energies[:, n], 3) for n in (0, 1)]


steps_M = (10, 14, 18, 24, 30, 36)
steps_K = (6, 8, 10, 14, 18, 22)
LO_M, TO_M = fitted_branches(900, steps_M, (1, 0))
LO_K, TO_K = fitted_branches(900, steps_K, (1, -1))
LO_coarse, TO_coarse = fitted_branches(450, [n // 2 for n in steps_M], (1, 0))
for LO_fit, TO_fit in ((LO_M, TO_M), (LO_K, TO_K)):
    assert abs(LO_fit[2] / slope - 1) < 0.02
    assert abs(TO_fit[2] / slope) < 0.02
    assert abs(LO_fit[3] - omega_eV) < 3e-5
    assert abs(TO_fit[3] - omega_eV) < 3e-5
mesh_shift = LO_M[2] - LO_coarse[2]
assert abs(mesh_shift / slope) < 0.02

# ---------- finite frequency, with a golden-rule test of the width ----------
q_threshold = omega_eV / hv
root_example = np.sqrt(q_example**2 - q_threshold**2)
LO_dynamic = slope * root_example
TO_dynamic = -slope * q_threshold**2 / root_example
width = 2 * slope * q_threshold

k_line = np.linspace(0, 2 * q_threshold, 40001)
broadening = 0.002
delta = np.exp(-((2 * hv * k_line - omega_eV) / broadening)**2 / 2) / (
    broadening * np.sqrt(2 * np.pi))
pair_density = np.sum(k_line * delta) * (k_line[1] - k_line[0]) / (2 * np.pi)
zero_point_w2 = hbar2_over_M / omega_eV
angle_average = np.mean(np.sin(theta)**2)
golden_width = (2 * np.pi * F**2 * zero_point_w2 * cell_area * 4
                * angle_average * pair_density)
assert abs(golden_width / width - 1) < 1e-3

# ---------- temperature and doping at the example wave number ----------
kT_eV = sc.k * temperature_K / sc.e
k_fermi = np.sqrt(np.pi * density_cm2 * 1e-14)
mu_eV = hv * k_fermi
scale = hv * q_example
warm = 16 * dirac_response("y", kT=kT_eV / scale) * slope * q_example
warm_doped = 16 * dirac_response("y", kT=kT_eV / scale,
                                 mu=mu_eV / scale) * slope * q_example

static_shift = slope * q_example
root_shift = np.sqrt(omega_eV**2 + 2 * omega_eV * static_shift) - omega_eV
LO_lattice = np.polyval(LO_M, q_example) - omega_eV
TO_lattice = np.polyval(TO_M, q_example) - omega_eV


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (round values, rough regime of graphene)")
show("bond length a", bond_nm, "nm", 3)
show("hopping t", hop_eV, "eV", 2)
show("hopping fall D", D_eV_nm, "eV/nm", 1)
show("atomic mass M", mass_u, "u", 1)
show("optical energy at Gamma", omega_eV, "eV", 2)
show("example wave number q", q_example, "1/nm", 2)
print("STATIC RESULT")
show("cell area", cell_area, "nm^2", 5)
show("hbar v", hv, "eV nm")
show("coupling F", F, "eV/nm", 2)
print(f"hbar^2/M: {hbar2_over_M:.4e} eV nm^2")
show("LO slope hbar s", 1e3 * slope, "meV nm")
show("LO slope, converted", 1e3 * slope * meV_to_cm, "cm^-1 nm", 2)
show("static LO shift at q", 1e3 * static_shift, "meV", 3)
show("static LO shift, converted", 1e3 * static_shift * meV_to_cm, "cm^-1", 2)
show("same shift without expanding the root", 1e3 * root_shift, "meV", 3)
print("CHECKS")
show("Dirac-point shift / predicted, first direction", shift_ratios[0], "", 5)
show("Dirac quadrature, 16 chi_transverse", 16 * chi_trans, "", 5)
show("Dirac quadrature, 16 chi_longitudinal", 16 * chi_long, "", 5)
show("frozen phonon / response formula, LO", frozen_ratios[0], "", 5)
show("frozen phonon / response formula, TO", frozen_ratios[1], "", 5)
show("lattice LO slope toward M", 1e3 * LO_M[2], "meV nm")
show("lattice LO slope toward K", 1e3 * LO_K[2], "meV nm")
show("lattice TO slope toward M", 1e3 * TO_M[2], "meV nm")
show("lattice TO slope toward K", 1e3 * TO_K[2], "meV nm")
show("LO slope change, mesh 450 to 900", 1e3 * mesh_shift, "meV nm", 5)
show("hot response ratio, kT = 2 and 4 hbar v q", hot_ratio, "", 3)
show("response left at k_F = q, kT = 0.1 hbar v q", doped_fraction, "", 4)
print("NEGLECTED EFFECTS AT THE EXAMPLE q")
show("threshold omega/v", q_threshold, "1/nm", 3)
show("LO shift with finite frequency", 1e3 * LO_dynamic, "meV", 3)
show("TO shift with finite frequency", 1e3 * TO_dynamic, "meV", 3)
show("full width at Gamma", 1e3 * width, "meV", 3)
show("full width at Gamma, golden rule", 1e3 * golden_width, "meV", 3)
show("temperature", temperature_K, "K", 0)
show("thermal energy kT", 1e3 * kT_eV, "meV", 2)
show("static LO shift at this temperature", 1e3 * warm, "meV", 3)
print(f"carrier density for the doping estimate: {density_cm2:.1e} cm^-2")
show("2 k_F at this density", 2 * k_fermi, "1/nm", 3)
show("Fermi energy (zero-temperature estimate)", 1e3 * mu_eV, "meV", 1)
show("static LO shift, warm, mu held at this Fermi energy", 1e3 * warm_doped, "meV", 3)
show("LO shift toward M, lattice with hopping linear in w", 1e3 * LO_lattice, "meV", 3)
show("TO shift toward M, lattice with hopping linear in w", 1e3 * TO_lattice, "meV", 3)
print("finished without a failed check")
```

It prints:

```
INPUTS (round values, rough regime of graphene)
bond length a: 0.142 nm
hopping t: 2.70 eV
hopping fall D: 45.0 eV/nm
atomic mass M: 12.0 u
optical energy at Gamma: 0.20 eV
example wave number q: 1.00 1/nm
STATIC RESULT
cell area: 0.05239 nm^2
hbar v: 0.5751 eV nm
coupling F: 67.50 eV/nm
hbar^2/M: 3.4835e-06 eV nm^2
LO slope hbar s: 1.8072 meV nm
LO slope, converted: 14.58 cm^-1 nm
static LO shift at q: 1.807 meV
static LO shift, converted: 14.58 cm^-1
same shift without expanding the root: 1.799 meV
CHECKS
Dirac-point shift / predicted, first direction: 0.99974
Dirac quadrature, 16 chi_transverse: 0.99995
Dirac quadrature, 16 chi_longitudinal: 0.00001
frozen phonon / response formula, LO: 1.00000
frozen phonon / response formula, TO: 1.00000
lattice LO slope toward M: 1.8074 meV nm
lattice LO slope toward K: 1.8074 meV nm
lattice TO slope toward M: -0.0000 meV nm
lattice TO slope toward K: -0.0000 meV nm
LO slope change, mesh 450 to 900: 0.00207 meV nm
hot response ratio, kT = 2 and 4 hbar v q: 1.995
response left at k_F = q, kT = 0.1 hbar v q: 0.0040
NEGLECTED EFFECTS AT THE EXAMPLE q
threshold omega/v: 0.348 1/nm
LO shift with finite frequency: 1.694 meV
TO shift with finite frequency: -0.233 meV
full width at Gamma: 1.257 meV
full width at Gamma, golden rule: 1.257 meV
temperature: 300 K
thermal energy kT: 25.85 meV
static LO shift at this temperature: 1.801 meV
carrier density for the doping estimate: 1.0e+12 cm^-2
2 k_F at this density: 0.354 1/nm
Fermi energy (zero-temperature estimate): 101.9 meV
static LO shift, warm, mu held at this Fermi energy: 1.744 meV
LO shift toward M, lattice with hopping linear in w: 1.867 meV
TO shift toward M, lattice with hopping linear in w: 0.028 meV
finished without a failed check
```
